# Feibelman d-parameters and the initial slope of surface plasmon dispersion: a numerical check

```python
# Result under test (atomic units, metal z<0, vacuum z>0, non-retarded, first order in q):
#   g = (eps-1)[1+q(dperp+dpar)] / [eps+1-(eps-1)q(dperp-dpar)]   surface response function
#   pole: Omega = ws - 2q(dperp-dpar)/eps'(ws);  Drude: Omega = ws[1-q(dperp-dpar)/2]
# dperp: centroid of induced charge, dpar: edge of parallel current, ws = wp/sqrt2.
# Jellium: dpar = 0 and dperp = wp^2/(wp^2-w^2) * int_0^inf z rho dz / sigma.
# Independent roads: exact layer model, hydrodynamic model, TDLDA jellium slab at finite q.
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.special import sici
from scipy.optimize import brentq
from scipy.integrate import quad, dblquad
from scipy.constants import physical_constants as pc
from pyscf.dft import libxc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
CLIGHT = 1 / pc['fine-structure constant'][0]
pi = np.pi
def cx(v):
    return f"{v.real:.3f}{v.imag:+.3f}i"

# symbolic: exact root of the Drude pole condition, expanded in q
w_, ws_, q_, D_ = sp.symbols('w ws q D', positive=True)
e_ = 1 - 2 * ws_**2 / w_**2
root = sp.solve(e_ + 1 - (e_ - 1) * q_ * D_, q_)[0]
assert sp.simplify(1 / sp.diff(root, w_).subs(w_, ws_) + ws_ * D_ / 2) == 0

# disc integral used in the independent-particle response
def disc(A, q, K2):
    return 2 * pi * K2 / (A * (1 + np.sqrt(1 - q * q * K2 / A**2)))
A0, q0, K0 = -0.05 + 0.04j, 0.3, 0.4
num = [dblquad(lambda t, k: f(k / (A0 - q0 * k * np.cos(t))), 0, K0, 0, 2 * pi)[0]
       for f in (np.real, np.imag)]
assert abs(num[0] + 1j * num[1] - disc(A0, q0, K0**2)) < 1e-6

# local layer 0<z<1 with eps_L = 1-f/w^2 on bulk eps = eb-1/w^2 (wp = 1): exact matching
def layer_matrix(q, eps, eL):
    p, m = np.exp(q), np.exp(-q)   # unknowns: bulk, layer growing, layer decaying, -g
    return np.array([[1, -1, -1, 0], [eps, -eL, eL, 0],
                     [0, p, m, -m], [0, eL * p, -eL * m, m]], dtype=complex)
def layer_d(eps, eL):
    return (1 - 1 / eL) / (1 - 1 / eps), (eL - 1) / (eps - 1)
print("layer model (wp=1, thickness a=1; slopes in wp*a)")
for eb, f in ((1, 0.25), (1, 0.75), (5, 1.0)):
    w0, q = 1 / np.sqrt(eb + 1), 1e-4
    det = lambda w: np.linalg.det(layer_matrix(q, eb - 1 / w**2, 1 - f / w**2)).real
    slope = (brentq(det, 0.99 * w0, 1.01 * w0, xtol=1e-15) - w0) / q
    dp, dl = layer_d(-1.0, 1 - f / w0**2)
    pred = -2 * (dp - dl) / (2 / w0**3)
    assert abs(slope / pred - 1) < 2e-3
    errs = []
    for q in (0.01, 0.005):
        w = w0 * (0.9 + 0.05j)
        eps, eL = eb - 1 / w**2, 1 - f / w**2
        rhs = np.array([0, 0, np.exp(q), np.exp(q)], dtype=complex)
        g = -np.linalg.solve(layer_matrix(q, eps, eL), rhs)[3]
        a_, b_ = layer_d(eps, eL)
        errs.append(abs(g - (eps - 1) * (1 + q * (a_ + b_)) / (eps + 1 - (eps - 1) * q * (a_ - b_))))
    assert 3.5 < errs[0] / errs[1] < 4.5
    print(f" eb={eb} f={f}: dperp={dp:.4f} a, dpar={dl:.4f} a, slope exact {slope:.4f}, formula {pred:.4f}")

# jellium slab: sinc grid on the half line, even/odd blocks, band-limited Coulomb kernel
h, a, M = 1.0, 120.0, 160
z = (np.arange(M) + 0.5) * h
idx = np.arange(M)
mdif, msum = np.abs(idx[:, None] - idx[None, :]), idx[:, None] + idx[None, :] + 1
mm = np.arange(2 * M + 1)
tk = np.where(mm == 0, pi**2 / 6, (-1.0)**mm / np.maximum(mm, 1)**2) / h**2
tail = np.cos(pi * mm) * h / pi - mm * h * (pi / 2 - sici(pi * mm)[0])
def coulomb(q, s):
    G = -2 * pi * mm * h if q == 0 else 2 * pi / q * np.exp(-q * mm * h)
    k = h * (G - 4 * tail)
    return k[mdif] + s * k[msum]
def xc(n):   # tiny floor keeps the kernel finite in the far vacuum
    r = libxc.eval_xc('LDA_X,LDA_C_PW', n + 1e-10, spin=0, deriv=2)
    return np.ravel(r[1][0]), np.ravel(r[2][0])
xg, wg = np.polynomial.legendre.leggauss(200)
zf, wf = a + 18 * (xg + 1), 18 * wg
interp_odd = np.sinc((zf[:, None] - z) / h) - np.sinc((zf[:, None] + z) / h)
window = np.cos(pi * idx[:80] / 160)**2
window[0] *= 0.5

class Slab:
    def __init__(self, rs):
        self.n = 3 / (4 * pi * rs**3)
        self.kF = (3 * pi**2 * self.n)**(1 / 3)
        self.wp = np.sqrt(4 * pi * self.n)
        self.ws = self.wp / np.sqrt(2)
        Vbg = 2 * pi * self.n * np.where(z < a, z**2 + a**2, 2 * a * z)
        V = -(self.kF**2 / 2 + 0.115) / (1 + np.exp((z - a - 0.5) / 1.3))
        W, step = coulomb(0, 1), 1.0
        for it in range(60):
            self.states(V)
            vxc, self.fxc = xc(self.dens)
            self.Ves = Vbg + W @ self.dens
            A, dE, K2 = self.pairs(1)
            F = np.where(dE == 0, -1 / pi, -K2 / (pi * np.where(dE == 0, 1, dE)))
            X = ((A * F) @ A.T + np.outer(self.s2, self.s2) / (pi * self.nocc)) / (2 * h)
            full = step < 0.02
            K = W + np.diag(self.fxc) if full else W
            dV = np.linalg.solve(np.eye(M) - K @ X, self.Ves + vxc - V)
            step = np.abs(dV).max()
            if step < 1e-8:
                break
            V = V + dV * min(1.0 if full else 0.7, 0.1 / step)
        assert step < 1e-8
        self.phi = self.Ves[-5] - self.EF
        self.P = {s: self.pairs(s) for s in (1, -1)}
    def states(self, V):
        self.E, self.U = {}, {}
        for p in (1, -1):
            self.E[p], self.U[p] = eigh(tk[mdif] + p * tk[msum] + np.diag(V))
        e = np.sort(np.concatenate([self.E[1], self.E[-1]]))
        ef = (pi * self.n * 2 * a + np.cumsum(e)) / np.arange(1, e.size + 1)
        j = np.argmax(ef[:-1] <= e[1:])
        self.EF, self.nocc = ef[j], j + 1
        self.occ = {p: self.E[p] < self.EF for p in (1, -1)}
        self.dens = sum(self.U[p][:, self.occ[p]]**2 @ (self.EF - self.E[p][self.occ[p]])
                        for p in (1, -1)) / (2 * h * pi)
        self.s2 = sum((self.U[p][:, self.occ[p]]**2).sum(1) for p in (1, -1))
    def pairs(self, s):
        A, dE, K2 = [], [], []
        for p in (1, -1):
            o = self.occ[p]
            A.append((self.U[p][:, o][:, :, None] * self.U[p * s][:, None, :]).reshape(M, -1))
            dE.append((self.E[p * s][None, :] - self.E[p][o][:, None]).ravel())
            K2.append(np.repeat(2 * (self.EF - self.E[p][o]), M))
        return np.hstack(A), np.concatenate(dE), np.concatenate(K2)
    def respond(self, q, w, s, vext):
        A, dE, K2 = self.P[s]
        b = -dE - q * q / 2 + 0j
        F = (disc(b + w, q, K2) + disc(b - w, q, K2)) / (2 * pi**2)
        X = ((A * F.real) @ A.T + 1j * ((A * F.imag) @ A.T)) / (2 * h)
        K = coulomb(q, s) + np.diag(self.fxc)
        return np.linalg.solve(np.eye(M) - X @ K, X @ vext)
    def dperp(self, w):   # returns centroid, outside-charge form, measured/predicted sigma
        rho = -self.respond(0, w, -1, z)
        Q = h * np.cumsum(rho[::-1])[::-1]
        sig = (window @ Q[:80]) / window.sum()
        sig0 = self.n / (self.wp**2 - w**2)
        out = wf @ ((zf - a) * (interp_odd @ rho)) / sig0
        return h * (z @ rho) / sig - a, self.wp**2 / (self.wp**2 - w**2) * out, sig / sig0
    def excess(self, q, w, s):   # 1/Y - 1/(eps t): admittance beyond the classical slab
        v = np.exp(q * z) + s * np.exp(-q * z)
        I = 2 * pi / q * h * (v @ self.respond(q, w, s, v))
        g = -(s + I) * np.exp(-2 * q * a)
        return (1 - g) / (1 + g) - 1 / ((1 - self.wp**2 / w**2) * np.tanh(q * a)**s)
    def checked(self, w):
        c, o, r = self.dperp(w)
        assert abs(r - 1) < 1e-3 and abs(c - o) < 0.05
        return c, o

print(f"slab: half-width {a:.0f} bohr, vacuum {M*h-a:.0f} bohr, grid {h} bohr, LDA + ALDA")
for rs in (3.0, 5.0):
    S = Slab(rs)
    c, o = S.checked(S.ws * (1 + 0.05j))
    assert c.real > 0
    print(f"rs={rs}: ws={S.ws*EV:.3f} eV, work fn {S.phi*EV:.3f} eV, dperp(ws(1+0.05i))={cx(c)} bohr")
S = Slab(4.0)
ws, wp = S.ws, S.wp
print(f"rs=4.0: n={S.n:.6f} bohr^-3, kF={S.kF:.4f} 1/bohr, subbands {S.nocc}")
print(f"wp={wp:.5f} Ha, ws={ws:.5f} Ha = {ws*EV:.3f} eV, work fn {S.phi*EV:.3f} eV")
print(f"retardation scale ws/c = {ws/CLIGHT:.5f} 1/bohr")

# hard-wall hydrodynamics at the same density
beta = np.sqrt(0.6) * S.kF
def hydro(w, q):
    k = np.sqrt(q * q + (wp**2 - w**2) / beta**2)
    return wp**2 * (k - q) - 2 * k * (wp**2 - w**2)
hs = (brentq(hydro, 0.9 * ws, 1.1 * ws, args=(1e-4,), xtol=1e-15) - ws) / 1e-4
k0 = np.sqrt(wp**2 - ws**2) / beta
dh = quad(lambda x: x * np.exp(k0 * x), -np.inf, 0)[0] / quad(lambda x: np.exp(k0 * x), -np.inf, 0)[0]
assert hs > 0 and abs(hs / (-ws * dh / 2) - 1) < 1e-3
print(f"hydrodynamic: beta={beta:.4f} au, dperp={dh:.3f} bohr, slope/ws={hs/ws:.3f} bohr")

c, o = S.checked(0j)
print(f"static dperp: centroid {c.real:.3f} bohr, outside-charge form {o.real:.3f} bohr")
deta = {}
for eta in (0.1, 0.05, 0.025):
    c, o = S.checked(ws * (1 + 1j * eta))
    deta[eta] = c
    assert c.real > 0
    print(f"dperp(ws(1+{eta}i)): centroid {cx(c)}, outside form {cx(o)} bohr")
eta = 0.05
xs = np.array([-0.06, -0.03, 0.0, 0.03, 0.06])
inv = np.array([1 / S.dperp(ws * (1 + x + 1j * eta))[1] for x in xs])
d0 = 1 / np.polyval(np.polyfit(xs, inv, 2), -1j * eta)
dlin = 2 * deta[0.025] - deta[0.05]
assert abs(d0 - dlin) < 0.15 * abs(d0) and d0.real > 0 and d0.imag > 0
print(f"dperp(ws) continued to eta=0: {cx(d0)} bohr = {cx(d0*ANG)} Angstrom")
print(f"dperp(ws) linear in eta, cross-check: {cx(dlin)} bohr")
dhi = S.dperp(0.92 * wp + 1j * eta * ws)[1]
assert dhi.real < 0
print(f"dperp(0.92 wp + 0.05i ws) = {cx(dhi)} bohr")

# finite-q admittance: -(excess) eps/(q(eps-1)) -> dperp + dpar/(eps t^2)
w = ws * (1 + 0.1j)
eps = 1 - wp**2 / w**2
qs = np.array([0.015, 0.03, 0.045])
Deff = lambda q, s: -S.excess(q, w, s) * eps / (q * (eps - 1))
dpar = eps * np.tanh(0.001 * a)**2 * (Deff(0.001, 1) - deta[0.1])
assert abs(dpar) < 0.03
print(f"dpar from even channel at q=0.001 1/bohr: {cx(dpar)} bohr")
Dq = np.array([(Deff(q, 1) + Deff(q, -1)) / 2 for q in qs])
D0 = np.polyfit(qs, Dq, 2)[-1]
assert abs(D0 - deta[0.1]) < 0.1
for q, D in zip(qs, Dq):
    print(f"effective d at q={q} 1/bohr, eta=0.1 ws: {cx(D)} bohr")
print(f"effective d extrapolated to q=0: {cx(D0)} bohr")

# half-space g(q,w) with the classical face-face coupling removed: poles and loss peaks
xs = np.array([-0.09, -0.06, -0.03, 0.0, 0.03])
xf = np.linspace(-0.09, 0.03, 24001)
peak0 = xf[np.argmax((1 / (1 - (1 + xf + 1j * eta)**2)).imag)]
poles, peaks = [], []
for q in qs:
    ginv = []
    for x in xs:
        w = ws * (1 + x + 1j * eta)
        u = 1 / (1 - wp**2 / w**2) + (S.excess(q, w, 1) + S.excess(q, w, -1)) / 2
        ginv.append((1 + u) / (1 - u))
    co = np.polyfit(xs, np.array(ginv), 3)
    r = np.roots(co)
    poles.append(r[np.argmin(abs(r + 0.03 + 1j * eta))] + 1j * eta)
    peaks.append(xf[np.argmax((1 / np.polyval(co, xf)).imag)] - peak0)
    print(f"q={q} 1/bohr: pole {cx(ws*EV*(1+poles[-1]))} eV, linear law {cx(ws*EV*(1-q*d0/2))} eV,"
          f" peak shift {peaks[-1]*ws*EV:.3f} eV")
pslope = np.polyfit(qs, np.array(poles) / qs, 2)[-1]
kslope = np.polyfit(qs, np.array(peaks) / qs, 2)[-1]
assert max(peaks) < 0
assert abs(pslope + d0 / 2) < 0.15 * abs(d0 / 2)
assert abs(kslope + d0.real / 2) < 0.2 * d0.real / 2
print(f"initial slope/ws: pole {cx(pslope)}, loss peak {kslope:.3f}, -dperp/2 {cx(-d0/2)} bohr")
print(f"formula slope d(ws)/dq = {-ws*d0.real/2:.4f} Ha bohr = {-ws*EV*d0.real/2*ANG:.3f} eV Angstrom")
print(f"formula full width per q = {ws*d0.imag:.4f} Ha bohr = {ws*EV*d0.imag*ANG:.3f} eV Angstrom")
print("tests ok")
```

Output:

```
layer model (wp=1, thickness a=1; slopes in wp*a)
 eb=1 f=0.25: dperp=-0.5000 a, dpar=0.2500 a, slope exact 0.2651, formula 0.2652
 eb=1 f=0.75: dperp=1.5000 a, dpar=0.7500 a, slope exact -0.2651, formula -0.2652
 eb=5 f=1.0: dperp=0.6000 a, dpar=3.0000 a, slope exact 0.1633, formula 0.1633
slab: half-width 120 bohr, vacuum 40 bohr, grid 1.0 bohr, LDA + ALDA
rs=3.0: ws=6.414 eV, work fn 3.359 eV, dperp(ws(1+0.05i))=1.532+2.821i bohr
rs=5.0: ws=2.981 eV, work fn 2.536 eV, dperp(ws(1+0.05i))=3.081+2.544i bohr
rs=4.0: n=0.003730 bohr^-3, kF=0.4798 1/bohr, subbands 37
wp=0.21651 Ha, ws=0.15309 Ha = 4.166 eV, work fn 2.907 eV
retardation scale ws/c = 0.00112 1/bohr
hydrodynamic: beta=0.3716 au, dperp=-2.428 bohr, slope/ws=1.214 bohr
static dperp: centroid 1.223 bohr, outside-charge form 1.223 bohr
dperp(ws(1+0.1i)): centroid 1.666+2.737i, outside form 1.666+2.737i bohr
dperp(ws(1+0.05i)): centroid 2.370+2.907i, outside form 2.372+2.906i bohr
dperp(ws(1+0.025i)): centroid 2.782+2.849i, outside form 2.785+2.846i bohr
dperp(ws) continued to eta=0: 3.331+2.720i bohr = 1.763+1.439i Angstrom
dperp(ws) linear in eta, cross-check: 3.194+2.792i bohr
dperp(0.92 wp + 0.05i ws) = -3.356+2.564i bohr
dpar from even channel at q=0.001 1/bohr: 0.002+0.001i bohr
effective d at q=0.015 1/bohr, eta=0.1 ws: 1.506+2.499i bohr
effective d at q=0.03 1/bohr, eta=0.1 ws: 1.335+2.235i bohr
effective d at q=0.045 1/bohr, eta=0.1 ws: 1.151+1.960i bohr
effective d extrapolated to q=0: 1.665+2.752i bohr
q=0.015 1/bohr: pole 4.071-0.065i eV, linear law 4.062-0.085i eV, peak shift -0.088 eV
q=0.03 1/bohr: pole 4.002-0.105i eV, linear law 3.958-0.170i eV, peak shift -0.155 eV
q=0.045 1/bohr: pole 3.957-0.139i eV, linear law 3.854-0.255i eV, peak shift -0.201 eV
initial slope/ws: pole -1.737-1.308i, loss peak -1.552, -dperp/2 -1.666-1.360i bohr
formula slope d(ws)/dq = -0.2550 Ha bohr = -3.672 eV Angstrom
formula full width per q = 0.4164 Ha bohr = 5.996 eV Angstrom
tests ok
```
